\section*{Internal-oxidation depth beneath a parabolic scale with metal recession, part 1}

(Sections cited here and not found follow in the second part.)

\section{The depth law for a linear oxygen profile}

\subsection{Definitions and conventions}

A dilute alloy consists of a host metal A and a solute B. Its surface carries an external scale of A-oxide. Oxygen dissolves from the base of the scale into the metal and reacts there with B to form immobile particles of a more stable oxide, BO$_\nu$, with $\nu$ oxygen atoms per B atom.

Depth $x$ is measured inward from the original metal surface, in the frame of the undisturbed lattice deep in the alloy. At time $t$ the scale/metal interface is at $X_m(t)$ and the internal-oxidation front is at $X_f(t)$. The depth of the internal-oxidation zone is the distance between them,
\begin{equation}
\xi(t)=X_f(t)-X_m(t).
\label{eq:zone}
\end{equation}
The distance $X_m$ is the metal recession, and $\xi$ is the depth seen on a cross-section when measured from the present interface.

Concentrations are atom fractions per host site: $N_O$ for dissolved oxygen, $N_B$ for dissolved solute. The site density $c$ is constant, because the alloy is dilute. The initial solute fraction is $N_{B0}$. The dissolved-oxygen fraction at $X_m$ has the fixed value $N_s$, set by local equilibrium with the scale. The diffusivities $D_O$ and $D_B$ are constant. An atomic flux in the direction of increasing $x$ is
\begin{equation}
J=-cD\,\frac{\partial N}{\partial x}.
\label{eq:flux}
\end{equation}
Two combinations recur:
\begin{equation}
r=\frac{N_s}{\nu N_{B0}},\qquad
K=D_O r=\frac{D_ON_s}{\nu N_{B0}}.
\label{eq:rk}
\end{equation}
The number $r$ compares the oxygen that can be dissolved with the oxygen needed to precipitate the solute. The constant $K$ has the dimension of a diffusivity and measures the oxygen supply per unit of demand. The algebra holds in any consistent units, atomic units included.

The geometry is planar and the specimen is thick. Precipitation is taken to be immediate and complete. Volume change, obstruction of diffusion by particles, and fast paths along their surfaces are left out here and sized in the second half.

\subsection{From scale thickness to metal recession}

Let the scale thickness be
\begin{equation}
X_s=\sqrt{2k_st}.
\label{eq:scale}
\end{equation}
The factor 2 belongs to the definition of $k_s$: it makes $dX_s/dt=k_s/X_s$. A rate constant defined by $X_s^2=k't$ must be halved before use here.

Let $\Omega_m$ be the metal volume per host atom and $\Omega_s$ the scale volume per host atom, with $\Phi=\Omega_s/\Omega_m$. Over an area $S$, the scale contains $SX_s/\Omega_s$ host atoms. They came from the lost metal layer, which contained $SX_m/\Omega_m$ host atoms to leading order in the small solute fraction. If no host metal is lost by evaporation or spalling, these numbers are equal, so
\begin{equation}
X_m=\frac{X_s}{\Phi}=\sqrt{2k_ct},\qquad
k_c=\frac{k_s}{\Phi^2}.
\label{eq:recession}
\end{equation}
The square appears because $k_s$ is proportional to the square of a length. The recession speed follows by differentiation:
\begin{equation}
\frac{dX_m}{dt}=\sqrt{\frac{k_c}{2t}}.
\label{eq:recspeed}
\end{equation}

The scale is called independently parabolic in the sense that $k_c$ is given and is not calculated from the internal reaction. It must describe the actual net recession. Oxygen entering the alloy is drawn from the scale, so a constant measured on pure A need not apply to the alloy without correction.

\subsection{The frame of reference}

Removing metal at its edge does not move the remaining lattice, provided the vacancies left by the departing host atoms are annihilated at the interface. This is assumed here; vacancies absorbed inside the alloy would shift the lattice or form voids. Conservation of a dissolved species in a fixed slice of that lattice therefore gives
\begin{equation}
\left(\frac{\partial N}{\partial t}\right)_x
=D\frac{\partial^2N}{\partial x^2},
\label{eq:fick}
\end{equation}
without a drift term. Recession enters through the moving boundary.

A calculation may instead use the distance from the interface, $s=x-X_m(t)$. At fixed $x$, $s$ changes at the rate $-dX_m/dt$, so the chain rule gives
\begin{equation}
\left(\frac{\partial N}{\partial t}\right)_x=
\left(\frac{\partial N}{\partial t}\right)_s
-\frac{dX_m}{dt}\frac{\partial N}{\partial s}.
\end{equation}
Substitution in Eq.~\eqref{eq:fick} yields
\begin{equation}
\left(\frac{\partial N}{\partial t}\right)_s=
D\frac{\partial^2N}{\partial s^2}
+\frac{dX_m}{dt}\frac{\partial N}{\partial s}.
\label{eq:movingframe}
\end{equation}
The two equations describe the same process. A drift term is needed in the coordinate $s$ and must not be added in the coordinate $x$.

\subsection{Oxygen balance at the front}

Suppose first that solute ahead of the front does not move appreciably. When the front advances by $dX_f$, it meets $cN_{B0}\,dX_f$ solute atoms per unit area. Their precipitation requires $\nu cN_{B0}\,dX_f$ oxygen atoms.

Suppose also that little oxygen is stored in solution compared with the amount precipitated. The oxygen flux is then nearly the same throughout the zone, and its profile is nearly a straight line from $N_s$ at $X_m$ to zero at $X_f$. The gradient is $-N_s/\xi$, and Eq.~\eqref{eq:flux} gives the inward flux $cD_ON_s/\xi$. Equating supply and demand and cancelling $c$,
\begin{equation}
\nu N_{B0}\frac{dX_f}{dt}=\frac{D_ON_s}{\xi},
\qquad\text{so}\qquad
\frac{dX_f}{dt}=\frac{K}{\xi}.
\label{eq:frontspeed}
\end{equation}
The speed on the left is that of the front through the lattice, since this determines how much new solute is met. The distance on the right is the zone depth, since this is the path through which oxygen diffuses. Recession enters because these two lengths are different.

Differentiating Eq.~\eqref{eq:zone} and using Eqs.~\eqref{eq:recspeed} and \eqref{eq:frontspeed},
\begin{equation}
\frac{d\xi}{dt}=\frac{K}{\xi}-\sqrt{\frac{k_c}{2t}}.
\label{eq:zoneode}
\end{equation}
The first term lengthens the zone at its inner edge. The second removes its outer edge.

\subsection{The parabolic solution and its stability}

Each term of Eq.~\eqref{eq:zoneode} varies as $t^{-1/2}$ if $\xi$ varies as $t^{1/2}$. Without assuming this in advance, define $y(t)$ by $\xi=y\sqrt{2t}$. The product rule gives
\begin{equation}
\frac{d\xi}{dt}=\sqrt{2t}\,\frac{dy}{dt}+\frac{y}{\sqrt{2t}}.
\end{equation}
Insert this in Eq.~\eqref{eq:zoneode} and multiply by $\sqrt{2t}$. Since $K\sqrt{2t}/\xi=K/y$ and $\sqrt{2t}\sqrt{k_c/(2t)}=\sqrt{k_c}$,
\begin{equation}
2t\frac{dy}{dt}=\frac{K}{y}-\sqrt{k_c}-y\equiv h(y).
\label{eq:yode}
\end{equation}

For $y>0$ the derivative $h'(y)=-K/y^2-1$ is negative. The function $h$ falls from $+\infty$ at small $y$ to $-\infty$ at large $y$, so it has one positive zero, $y_*$. Below this value $y$ increases; above it $y$ decreases. Because $2t\,d/dt=2\,d/d\ln t$, an unlimited range of $\ln t$ is available for the approach, and every positive starting value tends to $y_*$.

Multiplying $h(y_*)=0$ by $y_*$ gives
\begin{equation}
y_*^2+\sqrt{k_c}\,y_*-K=0.
\label{eq:quadratic}
\end{equation}
The product of its roots is $-K$, so one root is negative and is rejected. Writing $k_i=y_*^2$, the other root gives
\begin{equation}
\boxed{\;
\xi=\sqrt{2k_it},\qquad
\sqrt{k_i}=\frac{\sqrt{k_c+4K}-\sqrt{k_c}}{2}
=\frac{2K}{\sqrt{k_c+4K}+\sqrt{k_c}}.
\;}
\label{eq:closed}
\end{equation}
The last form follows by multiplying numerator and denominator by $\sqrt{k_c+4K}+\sqrt{k_c}$. It is preferable in numerical work when $k_c\gg K$, because it avoids subtracting nearly equal numbers.

To find how a small initial error is forgotten, put $y=y_*+\delta$ in Eq.~\eqref{eq:yode} and retain the first power of $\delta$:
\begin{equation}
2t\frac{d\delta}{dt}=-\left(1+\frac{K}{y_*^2}\right)\delta,
\qquad
\delta\propto t^{-p},\qquad
p=\frac12\left(1+\frac{K}{y_*^2}\right).
\label{eq:decay}
\end{equation}
Equation~\eqref{eq:quadratic} shows that $K\geq y_*^2$, hence $p\geq1$. The error in depth is $\delta\sqrt{2t}$, which varies as $t^{1/2-p}$ and therefore also vanishes.

For $K=1$ and $k_c=0.5$ in consistent units, Eq.~\eqref{eq:decay} gives $p=1.5000$. Direct integration of Eq.~\eqref{eq:zoneode} from a deviation of 0.1 percent gave 1.4999 between $t=1$ and $t=100$. Starts at 0.2 and 3 times the parabolic depth both came within $10^{-4}$ of it, relative to that depth, by $t=10^6$.

\subsection{What recession does to the two fronts}

Adding $\sqrt{k_c}$ to $\sqrt{k_i}$ gives the position of the front from the original surface:
\begin{equation}
X_f=\frac{\sqrt{k_c+4K}+\sqrt{k_c}}{2}\sqrt{2t}.
\label{eq:totalfront}
\end{equation}
With $K$ and $t$ fixed, this increases with $k_c$. The same sum stands in the denominator of Eq.~\eqref{eq:closed}, so $\xi$ decreases. Recession thins the zone but advances the front through the alloy. A thinner zone has a steeper oxygen gradient and admits more oxygen.

Multiplying Eq.~\eqref{eq:quadratic} by $2t$ gives a relation useful for analysing cross-sections:
\begin{equation}
\xi(\xi+X_m)=\xi X_f=2Kt.
\label{eq:product}
\end{equation}
If $\xi$, $X_m$ and $t$ are measured, then
\begin{equation}
D_ON_s=\nu N_{B0}\,\frac{\xi(\xi+X_m)}{2t}.
\label{eq:inverse}
\end{equation}
This inference carries all assumptions of the closed form, including parabolic growth from the start of the clock. It yields the product $D_ON_s$, not its factors.

Without recession the depth would be $\xi_0=\sqrt{2Kt}$. Subtracting $X_m$ from this value does not give $\xi$. Equation~\eqref{eq:product} reads $\xi X_f=\xi_0^2$; for $X_m>0$ it implies $\xi<\xi_0<X_f$. Consequently,
\begin{equation}
\xi=X_f-X_m>\xi_0-X_m.
\end{equation}
The subtraction omits the extra advance caused by the steeper gradient, and it gives a negative depth when $k_c>K$.

For slow recession, $k_c\ll K$, expansion of the square root in Eq.~\eqref{eq:closed} gives
\begin{equation}
\sqrt{k_i}\simeq\sqrt K-\tfrac12\sqrt{k_c},
\qquad \xi\simeq\xi_0-\tfrac12X_m.
\label{eq:slow}
\end{equation}
To this order, half of the lost thickness is made up by faster advance of the front. For fast recession, $k_c\gg K$, both square roots in the denominator of Eq.~\eqref{eq:closed} approach $\sqrt{k_c}$, and
\begin{equation}
\sqrt{k_i}\simeq\frac{K}{\sqrt{k_c}},\qquad
\xi\simeq K\sqrt{\frac{2t}{k_c}}=\frac{K}{dX_m/dt}.
\label{eq:fast}
\end{equation}
The zone is then so thin that the oxygen flux drives the front at nearly the speed of the interface.

\subsection{Worked example: the closed form}

Take chromium as a dilute solute in nickel, beneath a nickel-oxide scale, at 1273 K for 100 h. The following are rough typical values, not measurements on one specimen: $D_O=1.0\times10^{-8}$ cm$^2$/s, $N_s=5.0\times10^{-4}$, $N_{B0}=0.030$, $k_s=1.0\times10^{-10}$ cm$^2$/s and $\Phi=1.65$. For Cr$_2$O$_3$ there are three oxygen atoms per two chromium atoms, so $\nu=1.5$. The two rate constants are
\begin{align}
k_c&=\frac{1.0\times10^{-10}}{1.65^2}
=3.67\times10^{-11}\ \mathrm{cm^2/s},\\
K&=\frac{(1.0\times10^{-8})(5.0\times10^{-4})}{(1.5)(0.030)}
=1.11\times10^{-10}\ \mathrm{cm^2/s}.
\end{align}
Equation~\eqref{eq:closed} gives
\begin{equation}
k_i=\frac14\left(\sqrt{k_c+4K}-\sqrt{k_c}\right)^2
=6.30\times10^{-11}\ \mathrm{cm^2/s}.
\end{equation}
With $t=100\times3600$ s, the scale is 84.85 $\mu$m thick, the recession is $84.85/1.65=51.4$ $\mu$m, and the zone depth is
\begin{equation}
\xi=\sqrt{2(6.30\times10^{-11})(100\times3600)}\ \mathrm{cm}
=67.4\ \mu\mathrm m.
\end{equation}
At the same $K$ and time, the depth without recession would be 89.4 $\mu$m. Subtracting the recession from it would give 38.0 $\mu$m, far below the solution of the balance. The extra digits help to trace the arithmetic; the rough inputs do not support that precision for a real alloy.

\section{The full solution, its error bounds and its use}

\subsection{Symbols and results carried forward}

Depth $x$ is measured from the original surface. The interface is at $X_m=\sqrt{2k_ct}$, the internal front at $X_f$, and the zone depth is $\xi=X_f-X_m$. Oxygen and solute have diffusivities $D_O,D_B$ and fractions $N_O,N_B$; the boundary oxygen fraction is $N_s$ and the initial solute fraction is $N_{B0}$. Each solute atom binds $\nu$ oxygen atoms, $r=N_s/(\nu N_{B0})$, and $K=D_Or$. The first half obtained
\begin{equation}
\xi(\xi+X_m)=2Kt
\label{eq:recap}
\end{equation}
from a linear oxygen profile and immobile solute. Both simplifications are now removed. Complete precipitation and constant diffusivities remain.

\subsection{Diffusion on the two sides of the front}

The boundary values are constant and the recession is parabolic, so we seek a solution in the single variable $z=x/(2\sqrt{D_Ot})$. Define
\begin{equation}
X_f=2\gamma\sqrt{D_Ot},\qquad
u=\frac{X_m}{2\sqrt{D_Ot}}=\sqrt{\frac{k_c}{2D_O}},\qquad
\phi=\frac{D_O}{D_B}.
\label{eq:dimless}
\end{equation}
The unknown is $\gamma$, and the zone occupies $u<z<\gamma$.

For $N_O=N_O(z)$, $\partial z/\partial t=-z/(2t)$ and $(\partial z/\partial x)^2=1/(4D_Ot)$. The diffusion equation becomes
\begin{equation}
-\frac{z}{2t}N_O'=\frac{D_O}{4D_Ot}N_O'',
\qquad N_O''+2zN_O'=0.
\end{equation}
Hence $N_O'$ is proportional to $e^{-z^2}$, and $N_O$ is a constant plus a multiple of $\operatorname{erf}z$. The conditions $N_O(u)=N_s$ and $N_O(\gamma)=0$ give
\begin{equation}
N_O=N_s\frac{\operatorname{erf}\gamma-\operatorname{erf}z}{\Delta},
\qquad \Delta=\operatorname{erf}\gamma-\operatorname{erf}u.
\label{eq:oxygen}
\end{equation}

Ahead of the front the solute obeys the same equation with $D_B$. Its natural variable is $x/(2\sqrt{D_Bt})=z\sqrt\phi$. With $N_B=0$ at the front and $N_B=N_{B0}$ far inside,
\begin{equation}
N_B=N_{B0}\left[1-
\frac{\operatorname{erfc}(z\sqrt\phi)}{\operatorname{erfc}g}\right],
\qquad g=\gamma\sqrt\phi=\frac{X_f}{2\sqrt{D_Bt}}.
\label{eq:solute}
\end{equation}

The linear oxygen profile has given a closed form for the zone depth, and the full oxygen and solute profiles are now known in terms of the single unknown $\gamma$. It remains to fix $\gamma$ from the solute and oxygen balances at the front, and to bound the error of the closed form.
